**Silicon valence-band maximum from a broadened density-of-states fit**

The program fits $\mu(E)=S N_\sigma(E-E_v)+B$ to synthetic photoemission counts, where $E_v$ is the valence-band maximum, $N_\sigma$ the Gaussian-broadened density of states, $S$ a scale and $B$ the background. It builds the density of states from a local empirical pseudopotential with spin-orbit coupling and generates the spectra event by event. Assertions compare interpolated bands with direct diagonalization, the spin-orbit projection with a full spinor Hamiltonian, and the ideal square-root tangent offset with quadrature. Others compare the fit with a direct likelihood search and its predicted error with the scatter of 300 simulated spectra. They also bound the fit errors at five resolutions and the shifts caused by a coarser mesh and a larger basis. At a resolution of 0.45 eV the fit errs by −2.6 meV, with a standard error of 2.4 meV, while a line through 20–60% of the maximum errs by −115 meV. The output also shows that line offsets change with resolution and segment, and that matrix elements, band bending or a wrong resolution can shift the fit by more than its counting error.

## Verification by program

```python
# Result under test: a Poisson maximum-likelihood fit of
#   mu(E) = S * N_sigma(E - Ev) + B
# recovers the silicon valence-band maximum Ev, whereas a straight line
# through the edge has an offset depending on resolution and segment.
# N: density of states from a local empirical pseudopotential with
# spin-orbit coupling; N_sigma: N convolved with a Gaussian of standard
# deviation sigma (full width W); S: scale; B: background counts per bin.
# Energies in eV, increasing upward; measured energies are from the Fermi level.
# For an ideal square-root edge the steepest tangent misses by x*sigma,
# where the parabolic cylinder function D_(1/2)(-x) vanishes.
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.ndimage import gaussian_filter1d, map_coordinates, spline_filter
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(20)
LATTICE = 5.43                       # angstrom
RYDBERG = sc.value("Rydberg constant times hc in eV")
FORM = {3: -0.21, 8: 0.04, 11: 0.08}  # form factors, rydberg
SPLIT = 0.044                        # spin-orbit splitting, eV
KINETIC = sc.hbar**2 / (2 * sc.m_e * sc.e) * (2 * np.pi / (LATTICE * 1e-10))**2
TO_SIGMA = 1 / (2 * np.sqrt(2 * np.log(2)))

ORBITAL = np.zeros((3, 3, 3), complex)
for a, b, c in itertools.permutations(range(3)):
    ORBITAL[a, b, c] = -1j * np.linalg.det(np.eye(3)[[a, b, c]])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def plane_waves(g2max):
    """Reciprocal vectors (units 2 pi/a) and the potential matrix in eV."""
    G = np.array([g for g in itertools.product(range(-6, 7), repeat=3)
                  if len({x % 2 for x in g}) == 1
                  and sum(x * x for x in g) <= g2max])
    d = G[:, None] - G[None]
    d2 = (d**2).sum(-1)
    V = np.zeros(d2.shape)
    for q, f in FORM.items():
        V[d2 == q] = f * RYDBERG
    return G, V * np.cos(np.pi * d.sum(-1) / 4)


def hamiltonian(k, G, V):
    return V + np.diag(KINETIC * ((G + k)**2).sum(1))


def valence(kpoints, g2max):
    """Top three valence bands without and with spin-orbit, VBM at zero."""
    G, V = plane_waves(g2max)
    e, u = np.linalg.eigh(hamiltonian(np.zeros(3), G, V))
    top, centre = e[3], u[:, 1:4]
    plain = np.empty((len(kpoints), 3))
    overlap = np.empty((len(kpoints), 3, 3))
    for m, k in enumerate(kpoints):
        e, u = np.linalg.eigh(hamiltonian(k, G, V))
        plain[m] = e[1:4] - top
        overlap[m] = centre.T @ u[:, 1:4]
    L = np.einsum('mbi,abc,mcj->maij', overlap, ORBITAL, overlap)
    H = SPLIT / 3 * np.einsum('ast,maij->msitj', PAULI, L)
    H = H.reshape(-1, 6, 6)
    H[:, range(6), range(6)] += np.tile(plain, (1, 2))
    return plain, np.linalg.eigvalsh(H)[:, ::2] - SPLIT / 3


def band_grid(n, g2max):
    """Bands on the cube 0..1 (units 2 pi/a), folded into the first zone."""
    number = {}
    index = np.empty((n + 1,) * 3, int)
    for p in itertools.product(range(n + 1), repeat=3):
        q = p if 2 * sum(p) <= 3 * n else tuple(n - x for x in p)
        q = tuple(sorted(q, reverse=True))
        index[p] = number.setdefault(q, len(number))
    plain, coupled = valence(np.array(list(number)) / n, g2max)
    return plain[index], coupled[index], len(number)


def interpolate(grid, band, k):
    """Cubic spline value of one band at k, shape (3, points)."""
    coef = spline_filter(grid[..., band], order=3, mode='mirror')
    return map_coordinates(coef, k * (grid.shape[0] - 1), order=3,
                           mode='mirror', prefilter=False)


STEP = 0.005
EDGES = np.linspace(-10, 3, 2601)
CENTRES = (EDGES[1:] + EDGES[:-1]) / 2
FINE = 100
wedge = np.array([(i, j, l) for i in range(FINE) for j in range(i + 1)
                  for l in range(j + 1)])
equal = ((wedge[:, 0] == wedge[:, 1]).astype(int)
         + (wedge[:, 1] == wedge[:, 2]))
multiplicity = np.array([6.0, 3.0, 1.0])[equal]
wedge_k = (wedge.T + 0.5) / FINE


def density(grid):
    """States per eV and primitive cell, both spins."""
    h = sum(np.histogram(interpolate(grid, b, wedge_k), EDGES,
                         weights=multiplicity)[0] for b in range(3))
    return 2 * h / (FINE**3 * STEP)


def broaden(dos, width):
    return CubicSpline(CENTRES, gaussian_filter1d(
        dos, width * TO_SIGMA / STEP, mode='constant', truncate=7))


def line_edge(energy, counts, low, high):
    """Line through the segment low..high of the maximum, to background."""
    signal = counts - counts[energy > 0.8].mean()
    s, e = signal[::-1], energy[::-1]
    first = np.argmax(s > low * s.max())
    last = np.argmax(s > high * s.max())
    slope, offset = np.polyfit(e[first:last + 1], s[first:last + 1], 1)
    return -offset / slope


def first_tangent(template):
    """Intercept of the tangent at the first slope maximum below the gap."""
    x = np.arange(1.5, -4, -0.005)
    s = -template(x, 1)
    peak = ((s[1:-1] > s[:-2]) & (s[1:-1] >= s[2:])
            & (s[1:-1] > 0.2 * s.max()))
    i = 1 + np.argmax(peak)
    return x[i] + template(x[i]) / s[i]


def fit_edge(energy, counts, template, start):
    """Reweighted Gauss-Newton; returns Ev, S, B, standard error, chi2/dof."""
    ev, variance, step = start, np.maximum(counts, 1.0), 1.0
    for _ in range(100):
        t = template(energy - ev)
        root = np.sqrt(variance)
        A = np.column_stack([t, np.ones_like(t)])
        S, B = np.linalg.lstsq(A / root[:, None], counts / root, rcond=None)[0]
        J = np.column_stack([-S * template(energy - ev, 1), A])
        model = S * t + B
        if abs(step) < 1e-8:
            break
        step = np.linalg.lstsq(J / root[:, None], (counts - model) / root,
                               rcond=None)[0][0]
        ev += np.clip(step, -0.1, 0.1)
        variance = np.maximum(model, 1.0)
    assert abs(step) < 1e-6
    variance = np.maximum(model, 1.0)
    fisher = J.T @ (J / variance[:, None])
    chi2 = ((counts - model)**2 / variance).sum() / (len(counts) - 3)
    return ev, S, B, np.sqrt(np.linalg.inv(fisher)[0, 0]), chi2


# ---- bands, density of states and their checks
MESH, CUT, CUT_HIGH = 20, 20, 27
plain, coupled, solved = band_grid(MESH, CUT)
dos, dos_plain = density(coupled), density(plain)
coarse = density(coupled[::2, ::2, ::2])
high_cut = density(band_grid(MESH // 2, CUT_HIGH)[1])

test_k = rng.random((60, 3))
folded = np.where(test_k.sum(1, keepdims=True) > 1.5, 1 - test_k, test_k)
direct = valence(folded, CUT)[1]
splined = np.column_stack([interpolate(coupled, b, test_k.T) for b in range(3)])
spline_rms = np.sqrt(np.mean((direct - splined)**2))
assert spline_rms < 0.03

G, V = plane_waves(CUT)
e0, u0 = np.linalg.eigh(hamiltonian(np.zeros(3), G, V))
k_test = np.array([0.10, 0.05, 0.02])
full = np.kron(np.eye(2), hamiltonian(k_test, G, V)).astype(complex)
for a in range(3):
    full += SPLIT / 3 * np.kron(PAULI[a], u0[:, 1:4] @ ORBITAL[a] @ u0[:, 1:4].T)
spinor = np.linalg.eigvalsh(full)[2:8:2] - e0[3] - SPLIT / 3
spinor_error = np.abs(spinor - valence([k_test], CUT)[1][0]).max()
assert spinor_error < 1e-3

states_above = lambda depth: dos[CENTRES > -depth].sum() * STEP
exponent = np.log10(states_above(1.0) / states_above(0.1)) - 1

# ---- ideal square-root edge: special function against quadrature
x_star = brentq(lambda x: float(mp.pcfd(0.5, -x)), 0.3, 1.5)
s = np.linspace(0, 4, 4001)
x = np.arange(-3, 3, 0.005)
ideal = (2 * s**2 * np.exp(-(x[:, None] - s**2)**2 / 2)).sum(1)
slope = np.gradient(ideal, x)
i = np.argmax(slope)
ideal_offset = ideal[i] / slope[i] - x[i]
assert abs(ideal_offset - x_star) < 2e-3

# ---- synthetic spectra, one event at a time
EV, BACK, PER_BAND = -0.60, 40.0, 500000
bin_edges = np.linspace(-4.5, 1.5, 241)
axis = (bin_edges[1:] + bin_edges[:-1]) / 2
use = (axis > -2.2) & (axis < 1.0)
bare = np.concatenate([interpolate(coupled, b, rng.random((3, PER_BAND)))
                       for b in range(3)])
widths = [0.15, 0.30, 0.45, 0.60, 0.90]
smooth_axis = np.arange(-4.5, 1.5, 0.005)
rows = []
for W in widths:
    T = broaden(dos, W)
    events = EV + bare + W * TO_SIGMA * rng.standard_normal(len(bare))
    counts = (np.histogram(events, bin_edges)[0]
              + rng.poisson(BACK, len(axis))).astype(float)
    noisy_line = line_edge(axis, counts, 0.2, 0.6)
    fit = fit_edge(axis[use], counts[use], T, noisy_line)
    clean = T(smooth_axis - EV)
    upper = line_edge(smooth_axis, clean, 0.2, 0.6) - EV
    lower = line_edge(smooth_axis, clean, 0.1, 0.4) - EV
    rows.append((W, upper, lower, first_tangent(T), x_star * W * TO_SIGMA,
                 noisy_line - EV, fit[0] - EV, fit[3], fit[4]))
    assert abs(fit[0] - EV) < 4.5 * fit[3] + 1e-3
    assert 0.5 < fit[4] < 1.6
    assert abs(noisy_line - EV - upper) < 0.08
    if W == 0.45:
        main_counts, main_fit, main_T, main_line = counts, fit, T, noisy_line
table = np.array(rows)
assert table[-1, 1] > table[0, 1]
assert np.abs(table[:, 6]).max() < np.ptp(table[:, 1])

# ---- the fit is the likelihood maximum, and its error bar is right
E, y = axis[use], main_counts[use]
ev, S, B, error, chi2 = main_fit


def deviance(p):
    mu = p[1] * S * main_T(E - p[0]) + p[2] * B
    if mu.min() <= 0:
        return 1e12
    return np.sum(mu - y - y * np.log(mu / np.maximum(y, 1)))


search = minimize(deviance, [ev + 0.05, 0.95, 1.1], method='Nelder-Mead',
                  options=dict(xatol=1e-8, fatol=1e-9, maxiter=5000, maxfev=5000))
likelihood_gap = abs(search.x[0] - ev)
assert likelihood_gap < 2e-4

expected = S * main_T(E - EV) + BACK
_, _, _, predicted, _ = fit_edge(E, expected, main_T, EV + 0.05)
trials = np.array([fit_edge(E, rng.poisson(expected).astype(float),
                            main_T, EV + 0.05)[0] for _ in range(300)])
scatter = trials.std(ddof=1)
assert abs(scatter / predicted - 1) < 0.18
assert abs(trials.mean() - EV) < 4 * scatter / np.sqrt(300) + 5e-4

# ---- what neglected effects do to the fitted VBM at W = 0.45 eV
W0 = 0.45
shift = lambda data, template: fit_edge(E, data, template, EV)[0] - EV
no_orbit = shift(expected, broaden(dos_plain, W0))
wide = shift(expected, broaden(dos, 1.1 * W0))
stretch = shift(expected, CubicSpline(1.05 * CENTRES, main_T(CENTRES)))
mesh_shift = shift(expected, broaden(coarse, W0))
coarse_data = S * broaden(coarse, W0)(E - EV) + BACK
cut_shift = shift(coarse_data, broaden(high_cut, W0))
assert abs(mesh_shift) < 0.02 and abs(cut_shift) < 0.02
tilt = shift(S * main_T(E - EV) * (1 - 0.1 * (E - EV)) + BACK, main_T)
total = main_T.antiderivative()
loss = 0.05 * S * (total(2.5) - total(E - EV))
inelastic = shift(expected + loss, main_T)

TEMP, GAP, DONORS, NC, ESCAPE = 300.0, 1.12, 1e17, 2.8e19, 2.5
kT = sc.k * TEMP / sc.e
bending = GAP + EV - kT * np.log(NC / DONORS)
field = np.sqrt(2 * sc.e * DONORS * 1e6 * bending / (11.7 * sc.epsilon_0))
depth = -ESCAPE * 1e-9 * np.log(1 - (np.arange(200) + 0.5) / 200)
bent = S * np.mean([main_T(E - EV + field * z) for z in depth], axis=0) + BACK
bend_shift = shift(bent, main_T)
drop = field * ESCAPE * 1e-9
assert abs(bend_shift + drop) < 0.3 * drop

# ---- report
print(f"lattice constant {LATTICE} angstrom; spin-orbit {1e3*SPLIT:.0f} meV")
print("form factors V3, V8, V11:", *FORM.values(), "Ry")
print(f"k mesh {MESH} per cube edge, {solved} distinct points")
print(f"plane waves {len(G)}; larger set {len(plane_waves(CUT_HIGH)[0])}")
print(f"top band at X {coupled[MESH,0,0,2]:.2f} eV, "
      f"at L {coupled[MESH//2,MESH//2,MESH//2,2]:.2f} eV")
print(f"spline rms error {1e3*spline_rms:.1f} meV")
print(f"spin-orbit projection error {1e3*spinor_error:.3f} meV")
print(f"mean DOS exponent, 0.1 to 1 eV depth: {exponent:.2f}")
for d in (0.1, 0.5, 1.0, 2.0):
    print(f"DOS at depth {d} eV: {np.interp(-d, CENTRES, gaussian_filter1d(dos, 4)):.3f} /eV/cell")
print(f"ideal edge x*: {x_star:.4f}; by quadrature {ideal_offset:.4f}")
print(f"ideal offset / W: {x_star*TO_SIGMA:.4f}")
print(f"true VBM {EV:.3f} eV; background {BACK:.0f} counts/bin")
print(f"bin {1e3*(axis[1]-axis[0]):.0f} meV; events {len(bare)}")
print(f"fit window {E[0]:.3f} to {E[-1]:.3f} eV, {len(E)} bins")
print("Offsets from true VBM, meV, noise-free lines:")
print("W(eV) line20-60 line10-40 tangent ideal")
for r in table:
    print(f"{r[0]:.2f} " + " ".join(f"{1e3*v:8.1f}" for v in r[1:5]))
print("Event spectra, meV: W(eV) line20-60 fit std.error chi2/dof")
for r in table:
    print(f"{r[0]:.2f} {1e3*r[5]:8.1f} {1e3*r[6]:7.2f} {1e3*r[7]:6.2f} {r[8]:5.2f}")
print(f"W=0.45 eV: peak {main_counts.max():.0f} counts")
print(f"fitted VBM {ev:.4f} eV; line VBM {main_line:.4f} eV")
print(f"fitted S {S:.1f} counts eV cell; B {B:.1f} counts")
print(f"likelihood search differs by {1e3*likelihood_gap:.4f} meV")
print(f"300 trials: scatter {1e3*scatter:.2f}, predicted {1e3*predicted:.2f} meV")
print(f"300 trials: mean offset {1e3*(trials.mean()-EV):.2f} meV")
print(f"p barrier: fit {-ev:.3f} eV, line {-main_line:.3f} eV")
print(f"current factor from line offset, 300 K: {np.exp(abs(main_line-EV)/kT):.2f}")
print("Shifts of fitted VBM at W=0.45 eV, meV:")
print(f"half k mesh {1e3*mesh_shift:.2f}; larger cutoff {1e3*cut_shift:.2f}")
print(f"no spin-orbit in template {1e3*no_orbit:.1f}")
print(f"template W 10% too large {1e3*wide:.1f}")
print(f"template energies 5% too large {1e3*stretch:.1f}")
print(f"intensity tilt 10% per eV {1e3*tilt:.1f}")
print(f"inelastic background 5% per eV {1e3*inelastic:.1f}")
print(f"donors {DONORS:.0e} cm^-3; bending {bending:.3f} eV")
print(f"surface field {field*1e-8:.3f} MV/cm; escape depth {ESCAPE} nm")
print(f"field x depth {1e3*drop:.1f} meV; fitted shift {1e3*bend_shift:.1f} meV")
print("no test failed")
```

It prints:

```
lattice constant 5.43 angstrom; spin-orbit 44 meV
form factors V3, V8, V11: -0.21 0.04 0.08 Ry
k mesh 20 per cube edge, 916 distinct points
plane waves 113; larger set 169
top band at X -3.00 eV, at L -1.25 eV
spline rms error 3.2 meV
spin-orbit projection error 0.008 meV
mean DOS exponent, 0.1 to 1 eV depth: 0.70
DOS at depth 0.1 eV: 0.114 /eV/cell
DOS at depth 0.5 eV: 0.313 /eV/cell
DOS at depth 1.0 eV: 0.624 /eV/cell
DOS at depth 2.0 eV: 1.211 /eV/cell
ideal edge x*: 0.7650; by quadrature 0.7650
ideal offset / W: 0.3248
true VBM -0.600 eV; background 40 counts/bin
bin 25 meV; events 1500000
fit window -2.188 to 0.988 eV, 128 bins
Offsets from true VBM, meV, noise-free lines:
W(eV) line20-60 line10-40 tangent ideal
0.15    -84.4    110.8     33.5     48.7
0.30    -84.5     97.0     75.0     97.5
0.45    -83.2     83.8    106.3    146.2
0.60    -67.8     84.3   -273.0    194.9
0.90     -7.6    136.2   -107.8    292.4
Event spectra, meV: W(eV) line20-60 fit std.error chi2/dof
0.15   -112.3   -0.56   1.57  1.10
0.30   -114.8   -1.82   2.00  0.77
0.45   -115.4   -2.65   2.37  0.92
0.60    -91.2   -5.98   2.70  0.77
0.90     -8.0    0.05   3.22  1.23
W=0.45 eV: peak 8729 counts
fitted VBM -0.6026 eV; line VBM -0.7154 eV
fitted S 6277.7 counts eV cell; B 39.7 counts
likelihood search differs by 0.0000 meV
300 trials: scatter 2.36, predicted 2.37 meV
300 trials: mean offset -0.10 meV
p barrier: fit 0.603 eV, line 0.715 eV
current factor from line offset, 300 K: 86.76
Shifts of fitted VBM at W=0.45 eV, meV:
half k mesh 4.69; larger cutoff 0.67
no spin-orbit in template -14.3
template W 10% too large -13.9
template energies 5% too large -5.6
intensity tilt 10% per eV -33.6
inelastic background 5% per eV -7.1
donors 1e+17 cm^-3; bending 0.374 eV
surface field 0.108 MV/cm; escape depth 2.5 nm
field x depth 26.9 meV; fitted shift -25.5 meV
no test failed
```
